Trap-filled voltage of a compensated buffer: limits and scaling

1. Premises

A layer of thickness L and permittivity ε holds deep donors (EL2 in semi-insulating GaAs, modelled as one level) of density N_D. Ionized shallow acceptors of net density N_A < N_D compensate them. Electrons enter at x = 0; q is the elementary charge; E and J are the magnitudes of field and current density.

• Steady, planar drift at constant mobility: J = qμnE. Holes and diffusion are omitted.
• Injecting contact: E(0) = 0.
• A donor is empty with probability n₁/(n + n₁), where n₁ is independent of field.

At equilibrium n = n₀, and neutrality fixes the density of empty (ionized) donors:

N_t = N_D n₁/(n₀ + n₁) = N_A + n₀.

Injection adds free and trapped charge, so Gauss's law reads

ε dE/dx = q(n − n₀)[1 + N_t/(n + n₁)].  (1)

2. The voltage scale

For n₀ + n₁ ≪ n ≪ N_t the traps are full and the right side of (1) tends to qN_t. Then E = qN_t x/ε, and integration gives

V_T = qN_t L²/(2ε).  (2)

The density that counts is that of the initially empty traps, set by compensation. V_T contains neither μ nor N_D. The anode field is 2V_T/L.

3. Dimensionless form

Define v = V/V_T and j = J/J₀, with J₀ = qμn₀V_T/L. Two parameters remain:

b = n₁/n₀ = N_t/(N_D − N_t), the ratio of empty to filled donors;
δ = n₀/N_t, the ratio of free electrons to empty donors.

Take (1 + b)δ ≪ 1. With u = n₀/n the field is E = juV_T/L, and (1) becomes

jL du/dx = 2g,  g = (1 − u)[1/(1 + bu) + δ/u].

Let w = u(L). Separating variables and integrating the field gives

j = 2/A,  v = 2B/A²,  A = ∫₀ʷ du/g,  B = ∫₀ʷ u du/g.  (3)

4. Trapped charge dominant: jδ ≪ 1

Setting δ = 0,

A = −(1 + b) ln(1 − w) − bw,  B = A − w − bw²/2.

Small current, (1 + b)j ≪ 1. Here 1 − w is exponentially small in 1/j, so B ≈ A − 1 − b/2:

v ≈ j − (2 + b)j²/4.  (4)

This is Ohm's law with its first injection correction.

Large current, j ≫ 1 + b. Here w ≈ 2/j is small, A ≈ w + (1 + b)w²/2 and B ≈ w²/2 + (1 + b)w³/3. Hence

v ≈ 1 − 2(1 + b)/(3j).  (5)

The current has a pole at V_T: this is the steep rise.

Small b. The coefficients in (4) and (5) tend to 1/2 and 2/3. The ohmic regime passes into the rise at j of order 1.

Large b. A window 1/b ≪ w ≪ 1 opens, where 1/g ≈ bu[1 + u + 1/(bu)]. Then w ≈ 8/(3bv) and

j ≈ (9/16)bv²[1 + 4/(3bv) + 9v/8].

This square law meets Ohm's law at v = 16/(9b) and ends at v of order 1.

5. Traps full: j ≫ 1 + b

Now g ≈ 1 + δ/u. With y = jδ and s = w/δ, (3) gives

2/y = D = s − ln(1 + s),  v = (s² − 2D)/D².

For y ≪ 1, s ≈ D + ln D, so v ≈ 1 + yΛ with Λ = ln(2/y) − 1. This correction and that of (5) are both first order and add:

v ≈ 1 − 2(1 + b)/(3j) + yΛ,  for 1 + b ≪ j ≪ 1/δ.  (6)

The rise thus spans a current ratio of order 1/[(1 + b)δ]. It crosses V_T where the corrections cancel:

j_c² = 2(1 + b)/(3δΛ),

with Λ taken at y_c = j_cδ. The slope there is d ln j/d ln v ≈ 1/[y_c(2Λ − 1)].

For y ≫ 1, s is small, y ≈ (4/s²)(1 + 2s/3) and v ≈ [8/(3s)](1 + 7s/12). Eliminating s,

v ≈ (4/3)√y + 2/3,  (7)

or J ≈ [9εμV²/(8L³)][1 − 4V_T/(3V)]. This is the Mott–Gurney law with its leading trap correction. The crossover lies at y of order 1.

6. Thickness limit

On the trap-filled profile n ∝ 1/x. By the Einstein relation for nondegenerate electrons, the ratio of diffusion to drift current is

(kT/q)|dn/dx|/(nE) = (L_D/x)²,  L_D = √(εkT/(q²N_t)).

The drift premise therefore requires L ≫ L_D, equivalent to V_T ≫ kT/(2q). Moving the zero-field plane to x = d in the filled layer gives v = 1 − 2d/L: the threshold is first-order sensitive to the contact zone.

7. Numbers

For GaAs ε/ε₀ = 12.87 (compiled value, Rakita 2019). Take L = 5 μm and T = 300 K. Assume a model buffer with N_D = 10¹⁶ cm⁻³, N_t = 10¹⁵ cm⁻³, n₀ = 10⁷ cm⁻³ and μ = 5000 cm²/(V s). The results are this model's.

Then V_T = 17.6 V, the anode field is 70.3 kV/cm, J₀ = 2.82 × 10⁻⁴ A/cm², b = 0.111 and δ = 1.00 × 10⁻⁸.

w | j | v from (3) | v from limiting form
0.999 | 0.264 | 0.2275 | 0.2275, by (4)
0.1 | 18.9 | 0.9621 | 0.9608, by (6)
10⁻³ | 2000 | 0.9998 | 0.9998, by (6)
10⁻⁶ | 2.10 × 10⁶ | 1.0781 | 1.0746, by (6)
10⁻⁹ | 4.26 × 10¹⁰ | 28.21 | 28.20, by (7)

From the second row to the fourth the voltage rises by 12 % and the current by a factor of 1.1 × 10⁵. The drift-only curve crosses V_T at j_c = 2700, with logarithmic slope 1900.

The length L_D is 0.136 μm; a displacement d = L_D lowers the threshold by 5.4 %. At fixed N_t, doubling L raises V_T to 70.3 V.